# Weak-field magnetoresistance of nearest-neighbour donor hopping from wavefunction shrinkage: a program that tests the result

```python
"""Weak-field magnetoresistance of nearest-neighbour donor hopping.

Result under test:
    ln[rho(B)/rho(0)] = t e^2 B^2 a / (hbar^2 N),   t = B_c/(24 pi)
a: decay length of the donor function, N: donor density, B: magnetic field,
B_c: mean number of neighbours at the percolation threshold of random points.
lambda^2 = hbar/(e B) is the squared magnetic length, b = a^2/lambda^2 the
reduced field, r_c the critical hop length, (4 pi/3) N r_c^3 = B_c.
The law is the leading exponent for r_c >> a and a r_c << lambda^2.
Reduced units: length a, hbar = m = 1, binding energy 1/2.
"""
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import solve
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.spatial import cKDTree

B_C = 2.735                     # standard numerical constant, simulated below
T_COEF = B_C / (24 * math.pi)
RC_RED = (3 * B_C / (4 * math.pi)) ** (1 / 3)   # r_c N^(1/3)
E, HBAR, KB = const.e, const.hbar, const.k


def log_rise(field, radius, density):
    """Derived law, SI units."""
    return T_COEF * (E * field / HBAR) ** 2 * radius / density


# --- 1. Tail exponent from the exact Green function in a magnetic field ------
def green_loss(r, theta):
    """-ln(G_B/G_0)/(b^2 r^3) by integration over imaginary time."""
    b = math.sqrt(0.01 / r**3)
    u = np.linspace(-12, 12, 6001) / math.sqrt(r)
    tau = r * np.exp(u)
    rho2, z2 = (r * math.sin(theta))**2, (r * math.cos(theta))**2
    x = b * tau / 2
    free = np.exp(r - r * r / (2 * tau) - tau / 2) / np.sqrt(tau)
    field = (x / np.sinh(x)) / np.sqrt(tau) * np.exp(
        r - z2 / (2 * tau) - rho2 * b / (4 * np.tanh(x)) - tau / 2)
    return -math.log(field.sum() / free.sum()) / (b * b * r**3)


tail_coef = {}
for angle in (90, 40):
    th = math.radians(angle)
    # extrapolation removes the correction of relative order a/r
    tail_coef[angle] = 2 * green_loss(400, th) - green_loss(200, th)
    assert abs(tail_coef[angle] / (math.sin(th)**2 / 24) - 1) < 3e-3

# --- 2. First-order hydrogen function in a field, checked symbolically -------
r_s, th_s = sp.symbols("r theta", positive=True)
sin2 = sp.sin(th_s)**2
g_s = (r_s**3 * sin2 / 3 + r_s**2 / 3 + r_s**2 * sin2 / 2
       - sp.Rational(11, 3)) / 8
psi0 = sp.exp(-r_s)
psi1 = -g_s * psi0
laplacian = (sp.diff(r_s**2 * sp.diff(psi1, r_s), r_s) / r_s**2
             + sp.diff(sp.sin(th_s) * sp.diff(psi1, th_s), th_s)
             / (r_s**2 * sp.sin(th_s)))
residual = (-laplacian / 2 - psi1 / r_s + psi1 / 2
            + (r_s**2 * sin2 / 8 - sp.Rational(1, 4)) * psi0)
assert sp.simplify(sp.expand(residual / psi0)) == 0


# --- 3. Transfer integral: flux through the midplane of two donors -----------
def log_tail(r, rho2, b):
    return -r - b * b * r * rho2 / 24


def log_hydrogen(r, rho2, b):
    return -r - b * b * (r * rho2 / 3 + r * r / 3 + rho2 / 2 - 11 / 3) / 8


def transfer_loss(R, theta, log_wave, phase=True, shrink=True):
    """-ln(I_B/I_0)/b^2; field in the x-z plane, donors at x = -R/2, +R/2."""
    b = math.sqrt(0.01 / R**3)
    s, c = math.sin(theta), math.cos(theta)
    grid = np.linspace(-6, 6, 181) * math.sqrt(R)
    Y, Z = np.meshgrid(grid, grid, indexing="ij")

    def log_u(dx, field):
        r2 = dx * dx + Y * Y + Z * Z
        return log_wave(np.sqrt(r2), r2 - (dx * c + Z * s)**2, field)

    def integral(b_amp, b_phase):
        h = 1e-3
        left, right = log_u(R / 2, b_amp), log_u(-R / 2, b_amp)
        slope = (log_u(-R / 2 + h, b_amp) - log_u(-R / 2 - h, b_amp)
                 - log_u(R / 2 + h, b_amp) + log_u(R / 2 - h, b_amp)) / (2 * h)
        angle = b_phase * s * R * Y / 2
        flux = slope * np.cos(angle) - b_phase * s * Y * np.sin(angle)
        return np.sum(np.exp(left + right + R) * flux)

    ratio = integral(b * shrink, b * phase) / integral(0.0, 0.0)
    return -math.log(ratio) / b**2


def leading_coef(theta, **options):
    c1, c2 = (transfer_loss(R, theta, log_tail, **options) / R**3
              for R in (200.0, 400.0))
    return 2 * c2 - c1


coef_both = leading_coef(math.pi / 2)
coef_phase = leading_coef(math.pi / 2, shrink=False)
coef_shrink = leading_coef(math.pi / 2, phase=False)
coef_tilt = leading_coef(math.radians(40))
assert abs(coef_both * 24 - 1) < 5e-3
assert abs(coef_phase * 32 - 1) < 5e-3
assert abs(coef_shrink * 96 - 1) < 5e-3
assert abs(coef_tilt * 24 / math.sin(math.radians(40))**2 - 1) < 5e-3

# --- 4. Threshold level at fixed enclosed volume -----------------------------
gl_x, gl_w = np.polynomial.legendre.leggauss(8)
COS, WT = (gl_x + 1) / 2, gl_w / 2


def equal_volume_level(level, r_c):
    """Level whose surface encloses the volume of a sphere of radius r_c."""
    def excess(value):
        radii = [brentq(lambda r: level(r, c) - value, 0.3 * r_c, 2 * r_c,
                        xtol=1e-12) for c in COS]
        return float(np.dot(WT, np.array(radii)**3)) - r_c**3
    return brentq(excess, r_c, 1.5 * r_c, xtol=1e-11)


def full_tail(r, c, b):
    """Semiclassical tail exponent to all orders in the field."""
    rho2, z2 = r * r * (1 - c * c), r * r * c * c
    return minimize_scalar(
        lambda tau: z2 / (2 * tau) + rho2 * b / (4 * math.tanh(b * tau / 2))
        + tau / 2, bounds=(0.2 * r, 1.5 * r), method="bounded",
        options={"xatol": 1e-7}).fun


def full_rise(field, radius, density):
    b = radius**2 * E * field / HBAR
    r_c = RC_RED * density**(-1 / 3) / radius
    return 2 * (equal_volume_level(lambda r, c: full_tail(r, c, b), r_c) - r_c)


for B_t, a_t, N_t in ((2, 2e-9, 5e22), (1, 4e-9, 5e22), (3, 2e-9, 2e23)):
    assert abs(full_rise(B_t, a_t, N_t) / log_rise(B_t, a_t, N_t) - 1) < 0.01

# --- 5. Percolation simulation: B_c and the equal-volume rule ----------------
rng = np.random.default_rng(12)
n_pts, n_samples, eta = 16000, 16, 0.2
side = n_pts ** (1 / 3)
zero_levels, shifts = [], []
for _ in range(n_samples):
    pts = rng.random((n_pts, 3)) * side
    # doubled period along x leaves the two end faces unconnected
    tree = cKDTree(pts, boxsize=[2 * side, side, side])
    pairs = tree.query_pairs(1.15, output_type="ndarray")
    d = pts[pairs[:, 0]] - pts[pairs[:, 1]]
    d[:, 1:] -= side * np.round(d[:, 1:] / side)
    dist = np.linalg.norm(d, axis=1)
    left, right = pts[:, 0] < 0.43, pts[:, 0] > side - 0.43

    def crossing_level(weight):
        lo, hi = 0.7, 1.15
        for _step in range(13):
            mid = (lo + hi) / 2
            p = pairs[weight < mid]
            graph = coo_matrix((np.ones(len(p)), (p[:, 0], p[:, 1])),
                               shape=(n_pts, n_pts))
            labels = connected_components(graph, directed=False)[1]
            if np.intersect1d(labels[left], labels[right]).size:
                hi = mid
            else:
                lo = mid
        return (lo + hi) / 2

    base = crossing_level(dist)
    zero_levels.append(base)
    shifts.append(np.mean([crossing_level(
        dist + eta * dist * (dist**2 - d[:, k]**2)) - base for k in range(3)]))
bc_samples = 4 * math.pi / 3 * np.array(zero_levels)**3
bc_sim = bc_samples.mean()
bc_err = bc_samples.std(ddof=1) / math.sqrt(n_samples)
shift_sim = float(np.mean(shifts))
shift_rule = equal_volume_level(
    lambda r, c: r + eta * r**3 * (1 - c * c), RC_RED) - RC_RED
assert abs(bc_sim / B_C - 1) < 0.05        # finite sample size
assert abs(shift_sim / shift_rule - 1) < 0.08

# --- 6. Example: lithium donors in silicon, rough inputs ---------------------
mass, eps_r = 0.30, 11.7
density_cm, field, temp, comp = 5e16, 8.0, 5.0, 0.02
N = density_cm * 1e6
bohr0 = const.physical_constants["Bohr radius"][0]
a = bohr0 * eps_r / mass
binding = HBAR**2 / (2 * mass * const.m_e * a * a)
r_c = RC_RED * N**(-1 / 3)
lam = math.sqrt(HBAR / (E * field))
b_ex = (a / lam)**2
rise = log_rise(field, a, N)
rise_full = full_rise(field, a, N)

# --- 7. Kirchhoff solution of random networks with the example's numbers -----
n_net, n_net_samples = 1200, 12
L_net = n_net ** (1 / 3)
a_red = a * N ** (1 / 3)
net_rises = []
for _ in range(n_net_samples):
    p = rng.random((n_net, 3)) * L_net
    p = p[np.argsort(p[:, 0])]
    diff = p[:, None, :] - p[None, :, :]
    diff[:, :, 1:] -= L_net * np.round(diff[:, :, 1:] / L_net)
    d2 = diff**2
    r2 = d2.sum(axis=2)
    rr = np.sqrt(r2)
    i0 = int(np.sum(p[:, 0] < 0.5))
    i1 = n_net - int(np.sum(p[:, 0] > L_net - 0.5))

    def log_resistance(extra):
        # bonds far stronger than critical are capped: they add no resistance
        G = np.exp(np.minimum(2 * (RC_RED - rr) / a_red - extra, 12.0))
        np.fill_diagonal(G, 0.0)
        inner = slice(i0, i1)
        A = -G[inner, inner]
        A[np.diag_indices_from(A)] = G[inner].sum(axis=1)
        volt = solve(A, G[inner, :i0].sum(axis=1), assume_a="pos")
        current = G[inner, i1:].sum(axis=1) @ volt + G[:i0, i1:].sum()
        return -math.log(current)

    ln0 = log_resistance(0.0)
    net_rises.append(np.mean([log_resistance(
        b_ex**2 / 12 * rr * (r2 - d2[:, :, k]) / a_red**3) - ln0
        for k in range(3)]))
net_rise = float(np.mean(net_rises))
net_err = float(np.std(net_rises, ddof=1) / math.sqrt(n_net_samples))
# prefactors of relative order a/r_c and the small sample set the tolerance
assert abs(net_rise / rise - 1) < 0.25

# --- 8. Finite-distance factor, isolated hydrogen tails ----------------------
def coulomb_factor(R):
    """Angle-averaged loss of ln I^2 over its leading value R^3/18."""
    along = transfer_loss(R, 0.0, log_hydrogen)
    across = transfer_loss(R, math.pi / 2, log_hydrogen)
    return 2 * (along / 3 + 2 * across / 3) / (R**3 / 18)


factor_example = coulomb_factor(r_c / a)
factor_far = coulomb_factor(400.0)
assert abs(factor_far - 1) < 0.03

# --- 9. Mass anisotropy: one valley, same binding energy and density ---------
m_t, m_l = 0.19, 0.92


def s_zero(r, m):
    return np.sqrt(np.sum(m * r * r, axis=-1))


def s_field(r, m, direction):
    cross = np.cross(r, direction)
    return s_zero(r, m) * np.sum(cross**2 / m, axis=-1) / 24


def gradient(f, r):
    h = 1e-5
    return np.array([(f(r + h * e) - f(r - h * e)) / (2 * h)
                     for e in np.eye(3)])


valley = np.array([m_t, m_t, m_l])
point, tilt = np.array([0.7, -1.1, 1.6]), np.array([0.48, 0.6, 0.64])
grad0 = gradient(lambda r: s_zero(r, valley), point)
grad1 = gradient(lambda r: s_field(r, valley, tilt), point)
vec_pot = np.cross(tilt, point) / 2
assert abs(np.sum(vec_pot * grad0 / valley)) < 1e-7
assert abs(np.sum(2 * grad0 * grad1 / valley)
           - np.sum(vec_pot**2 / valley)) < 1e-7

cx, cw = np.polynomial.legendre.leggauss(50)
phi = np.arange(48) * 2 * math.pi / 48
CX, PH = np.meshgrid(cx, phi, indexing="ij")
SX = np.sqrt(1 - CX**2)
dirs = np.stack([SX * np.cos(PH), SX * np.sin(PH), CX], axis=-1)
w_dir = cw[:, None] * np.ones(48) * 2 * math.pi / 48


def valley_shift(m, direction):
    s0, s1 = s_zero(dirs, m), s_field(dirs, m, direction)
    level = (3 / np.sum(w_dir / s0**3)) ** (1 / 3)     # unit volume
    r = level / s0
    return np.sum(w_dir * r**5 * s1 / s0) / np.sum(w_dir * r**2 / s0)


iso = valley_shift(np.full(3, mass), np.array([0., 0., 1.]))
ani_long = valley_shift(valley, np.array([0., 0., 1.])) / iso
ani_trans = valley_shift(valley, np.array([1., 0., 0.])) / iso
assert abs(ani_long / (math.sqrt(mass * m_l) / m_t) - 1) < 1e-6
assert abs(ani_trans / math.sqrt(mass / m_l) - 1) < 1e-6

# --- 10. Other scales of the example -----------------------------------------
kT = KB * temp
coulomb = E**2 * N**(1 / 3) / (4 * math.pi * const.epsilon_0 * eps_r)
spread = coulomb * comp**(1 / 3)
mu_b = const.physical_constants["Bohr magneton"][0]
assert spread / kT < 0.3 * 2 * r_c / a
assert binding / kT > 2 * r_c / a + coulomb / kT

print("TESTS OF THE STEPS")
print(f"tail coefficient, 90 deg (1/24 = {1/24:.5f}): {tail_coef[90]:.5f}")
print(f"tail coefficient, 40 deg: {tail_coef[40]:.5f}")
print(f"transfer, phase only (1/32 = {1/32:.5f}): {coef_phase:.5f}")
print(f"transfer, shrinkage only (1/96 = {1/96:.5f}): {coef_shrink:.5f}")
print(f"transfer, both (1/24): {coef_both:.5f}")
print(f"transfer, both, 40 deg: {coef_tilt:.5f}")
print(f"B_c used: {B_C:.3f}")
print(f"B_c simulated: {bc_sim:.3f} +- {bc_err:.3f} (statistical)")
print(f"points per sample, samples: {n_pts}, {n_samples}")
print(f"distorted surface, threshold shift simulated: {shift_sim:.4f}")
print(f"same shift from equal volume: {shift_rule:.4f}")
print(f"r_c N^(1/3): {RC_RED:.4f}")
print(f"coefficient t: {T_COEF:.4f}")
print("EXAMPLE: Li donors in Si (rough inputs)")
print(f"effective mass, permittivity: {mass:.2f}, {eps_r:.1f}")
print(f"donor density: {density_cm:.1e} cm^-3")
print(f"field: {field:.1f} T")
print(f"temperature: {temp:.1f} K")
print(f"compensation: {comp:.2f}")
print(f"Bohr radius a: {a*1e9:.3f} nm")
print(f"model binding energy: {binding/E*1e3:.1f} meV")
print(f"mean spacing N^(-1/3): {N**(-1/3)*1e9:.2f} nm")
print(f"critical hop r_c: {r_c*1e9:.2f} nm")
print(f"r_c/a: {r_c/a:.2f}")
print(f"zero-field exponent 2 r_c/a: {2*r_c/a:.2f}")
print(f"magnetic length: {lam*1e9:.3f} nm")
print(f"a r_c/lambda^2: {a*r_c/lam**2:.3f}")
print(f"field where a r_c = lambda^2: {HBAR/(E*a*r_c):.2f} T")
print(f"ln[rho(B)/rho(0)], derived law: {rise:.4f}")
print(f"rho(B)/rho(0), derived law: {math.exp(rise):.4f}")
print(f"ln rise per field squared: {rise/field**2:.3e} T^-2")
print(f"ln rise, resistor networks: {net_rise:.4f} +- {net_err:.4f}")
print(f"donors per network, networks: {n_net}, {n_net_samples}")
print("NEGLECTED EFFECTS")
print(f"ln rise, tail to all orders in field: {rise_full:.4f}")
print(f"finite-distance factor at r_c, isolated-donor tails: {factor_example:.3f}")
print(f"finite-distance factor at 400 a, isolated-donor tails: {factor_far:.3f}")
print(f"valley masses, transverse and long: {m_t:.2f}, {m_l:.2f}")
print(f"one-valley factor, field on long axis: {ani_long:.3f}")
print(f"one-valley factor, field across it: {ani_trans:.3f}")
print(f"thermal energy kT: {kT/E*1e3:.3f} meV")
print(f"Coulomb energy at mean spacing: {coulomb/E*1e3:.2f} meV")
print(f"the same over kT: {coulomb/kT:.1f}")
print(f"rough energy spread over kT: {spread/kT:.2f}")
print(f"binding energy over kT: {binding/kT:.1f}")
print(f"Zeeman splitting (g = 2) over kT: {2*mu_b*field/kT:.2f}")
print(f"electric field kT/(e r_c): {kT/(E*r_c)/100:.0f} V/cm")
print(f"N^(1/3) a: {a_red:.4f}")
print("ALL CHECKS PASSED")
```

Output:

```
TESTS OF THE STEPS
tail coefficient, 90 deg (1/24 = 0.04167): 0.04167
tail coefficient, 40 deg: 0.01722
transfer, phase only (1/32 = 0.03125): 0.03125
transfer, shrinkage only (1/96 = 0.01042): 0.01042
transfer, both (1/24): 0.04166
transfer, both, 40 deg: 0.01721
B_c used: 2.735
B_c simulated: 2.744 +- 0.025 (statistical)
points per sample, samples: 16000, 16
distorted surface, threshold shift simulated: 0.0787
same shift from equal volume: 0.0814
r_c N^(1/3): 0.8675
coefficient t: 0.0363
EXAMPLE: Li donors in Si (rough inputs)
effective mass, permittivity: 0.30, 11.7
donor density: 5.0e+16 cm^-3
field: 8.0 T
temperature: 5.0 K
compensation: 0.02
Bohr radius a: 2.064 nm
model binding energy: 29.8 meV
mean spacing N^(-1/3): 27.14 nm
critical hop r_c: 23.55 nm
r_c/a: 11.41
zero-field exponent 2 r_c/a: 22.82
magnetic length: 9.071 nm
a r_c/lambda^2: 0.591
field where a r_c = lambda^2: 13.54 T
ln[rho(B)/rho(0)], derived law: 0.2212
rho(B)/rho(0), derived law: 1.2475
ln rise per field squared: 3.456e-03 T^-2
ln rise, resistor networks: 0.2442 +- 0.0044
donors per network, networks: 1200, 12
NEGLECTED EFFECTS
ln rise, tail to all orders in field: 0.2171
finite-distance factor at r_c, isolated-donor tails: 1.344
finite-distance factor at 400 a, isolated-donor tails: 1.009
valley masses, transverse and long: 0.19, 0.92
one-valley factor, field on long axis: 2.765
one-valley factor, field across it: 0.571
thermal energy kT: 0.431 meV
Coulomb energy at mean spacing: 4.53 meV
the same over kT: 10.5
rough energy spread over kT: 2.86
binding energy over kT: 69.2
Zeeman splitting (g = 2) over kT: 2.15
electric field kT/(e r_c): 183 V/cm
N^(1/3) a: 0.0760
ALL CHECKS PASSED
```
